# Linear-parabolic growth of native oxide on a layered semiconductor

## 1. What dimensions allow

A film of native oxide covers the basal plane of a layered semiconductor. Oxidant enters from the gas, crosses the film and reacts at the buried interface. The quantities are:

- $x(t)$, the oxide thickness;
- $D$, the oxidant diffusivity in the oxide (length²/time);
- $k$, the interface rate constant (length/time);
- $C^*$, the dissolved oxidant concentration in equilibrium with the gas;
- $N$, the number of oxidant molecules bound per unit volume of oxide.

From $D$ and $k$ one length can be formed, $D/k$, and one time, $D/k^2$. If little oxidant is stored in the film, the growth rate is the arriving flux divided by $N$, and this flux is proportional to $C^*$. The ratio $C^*/N$ then merely rescales time:

$$x=\frac Dk\,f\!\left(\frac{k^2C^*t}{DN}\right).$$

Two limits follow for a film that starts at zero thickness. If reaction controls growth, $D$ must cancel, so $f$ is linear and $x\propto k(C^*/N)t$. If diffusion controls growth, $k$ must cancel, so $f$ is a square root and $x\propto\sqrt{D(C^*/N)t}$. The derivation must supply the factors and the path between these limits.

## 2. Simple case: one resistance at a time

I assume a closed, uniform film, a neutral oxidant, and an irreversible first-order reaction whose by-products, if any, do not obstruct the film. The coefficients are constant. The algebra holds in any consistent units, atomic units included.

Let $F$ be the inward flux, in molecules per area and time. An added thickness $dx$ binds $N\,dx$ molecules per area, so

$$N\frac{dx}{dt}=F.$$

With fast diffusion the interface sees $C^*$, hence $F=kC^*$ and $x=k(C^*/N)t$. With a fast reaction the interface concentration is nearly zero. A linear profile gives $F=DC^*/x$, so $x\,dx=D(C^*/N)dt$ and $x^2=2D(C^*/N)t$. Both agree with the dimensional argument.

## 3. The resistances in series

Let $c_0$ and $c_i$ be the dissolved concentrations at the outer surface and at the buried interface. Entry from the gas has its own coefficient $h$. In a steady profile the same flux passes each stage:

$$F=h(C^*-c_0)=\frac Dx(c_0-c_i)=kc_i.$$

Each equality gives one concentration drop:

$$C^*-c_0=\frac Fh,\qquad c_0-c_i=\frac{Fx}{D},\qquad c_i=\frac Fk.$$

Adding the three removes $c_0$ and $c_i$:

$$\frac{C^*}{F}=\frac1h+\frac1k+\frac xD.$$

I insert $F=N\,dx/dt$ and multiply by $2D\,dx/dt$:

$$(A+2x)\frac{dx}{dt}=B,\qquad A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N}.$$

Integration from the starting thickness $x_0$ at $t=0$ gives

$$x^2+Ax-(x_0^2+Ax_0)=Bt.$$

With $\tau=(x_0^2+Ax_0)/B$ this is the linear-parabolic law,

$$\boxed{x^2+Ax=B(t+\tau)}.$$

Completing the square, and taking the root that equals $x_0$ at $t=0$, gives

$$x=-\frac A2+\sqrt{\left(x_0+\frac A2\right)^2+Bt}.$$

If the basal plane is unreactive, oxide may first have to nucleate. The law starts after the film has closed. The shift $\tau$ is the time the same law would need to grow $x_0$ from zero; it need not be the real nucleation time.

**Limits.** For $x_0=0$ and $x\ll A$, the quadratic term drops out and $x\approx(B/A)t$. For $x\gg A$, $x^2\approx Bt$. Between them, the rate equation gives the local exponent

$$\frac{d\ln x}{d\ln(t+\tau)}=\frac{t+\tau}{x}\,\frac{B}{A+2x}=\frac{x+A}{2x+A},$$

which falls from 1 to 1/2. The exponent in clock time $t$ is smaller by the factor $t/(t+\tau)$.

**Reading data.** Since $x^2-x_0^2=(x-x_0)(x+x_0)$, division of the integrated law by $B(x-x_0)$ gives

$$\frac{t}{x-x_0}=\frac{x+x_0}{B}+\frac AB.$$

A plot of the left side against $x+x_0$ is straight, with slope $1/B$ and intercept $A/B$.

## 4. The layered crystal and a worked case

Let one formula unit of semiconductor occupy the area $a^2$ in a layer of spacing $d$, and let it become one formula unit of oxide with volume $V_{ox}$, binding $\nu$ oxidant molecules. If the lateral cell is held during conversion,

$$N=\frac{\nu}{V_{ox}},\qquad s=\frac{V_{ox}}{a^2},\qquad \gamma=\frac{s}{d}.$$

Here $s$ is the oxide thickness from one layer, and $\gamma$ is the ratio of oxide thickness to consumed thickness.

The example is

$$\mathrm{Bi_2O_2Se}+\tfrac32\mathrm{O_2}\rightarrow\mathrm{Bi_2SeO_5}.$$

Selenium stays in the oxide, so no by-product has to leave. I use rough cell sizes $a=0.39$ nm, $d=0.61$ nm and $V_{ox}=0.13$ nm³. They give $N=1.5/0.13=11.5$ nm⁻³, $s=0.855$ nm and $\gamma=1.40$.

The conditions are 673 K, 160 Torr of oxygen, 3600 s and $x_0=1$ nm. The kinetic values are model choices: $D=70$ nm²/s, $k=14$ nm/s and $h=10^7$ nm/s. I also set the dissolved concentration equal to the ideal-gas density, $C^*=p/(k_BT)=0.00230$ nm⁻³. Since $k/h=1.4\times10^{-6}$, entry is negligible here, and

$$A\simeq\frac{2(70)}{14}=10\ \text{nm},\qquad B=2(70)\frac{0.002296}{11.54}=0.0279\ \text{nm}^2/\text{s}.$$

The initial film corresponds to $\tau=(1+10)/0.02786=395$ s. After one hour

$$x=-5+\sqrt{6^2+0.02786(3600)}=6.67\ \text{nm}=66.7\ \text{Å}.$$

The new oxide, 5.67 nm, consumes $5.67/1.40=4.05$ nm of semiconductor, an area average of 6.6 layers. The outer surface rises by $5.67-4.05=1.62$ nm. The ratio of diffusion to reaction resistance is $kx/D=1.33$ and the local exponent is 0.71 in $t+\tau$ (0.64 in clock time), so neither limiting law describes the end of the run well.

As a test, the three flux equations were solved numerically at each thickness and the resulting rate was integrated over the hour. The thickness agreed with the law to a relative $10^{-6}$, both for the example and for a slow entry coefficient, $h=20$ nm/s.

## 5. Relaxing the steady profile

The film also stores dissolved oxidant, and its inner boundary moves. I measure $z$ inward from the outer surface, in the frame of the oxide. New oxide is added at $z=x(t)$, and inside the film $c_t=Dc_{zz}$.

The dissolved amount changes by entry at $z=0$ and reaction at $z=x$:

$$\frac{d}{dt}\int_0^x c\,dz=-Dc_z(0)-kc_i.$$

Differentiating the integral directly, with its moving limit, gives

$$\frac{d}{dt}\int_0^x c\,dz=c_i\dot x+Dc_z(x)-Dc_z(0).$$

Equating the two expressions yields the interface condition

$$-Dc_z(x)=kc_i+c_i\dot x,\qquad N\dot x=kc_i.$$

The extra term is $c_i/N$ times the reaction term. This identifies $\varepsilon=C^*/N$ as the small parameter.

**A solvable limit.** Let $k$ and $h$ be infinite and $x_0=0$. Then $c(0)=C^*$ and $c_i=0$, while $kc_i=N\dot x$ remains finite. The diffusion equation and both boundary values are satisfied by

$$c=C^*\left[1-\frac{\operatorname{erf}(z/2\sqrt{Dt})}{\operatorname{erf}\lambda}\right],\qquad x=2\lambda\sqrt{Dt}.$$

The flux at the interface is

$$-Dc_z(x)=C^*\sqrt{\frac{D}{\pi t}}\,\frac{e^{-\lambda^2}}{\operatorname{erf}\lambda},$$

and it must equal $N\dot x=N\lambda\sqrt{D/t}$. Therefore

$$\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=\varepsilon.$$

For small $\lambda$, $\operatorname{erf}\lambda\simeq(2/\sqrt\pi)(\lambda-\lambda^3/3)$ and $e^{\lambda^2}\simeq1+\lambda^2$. The condition becomes

$$2\lambda^2\left(1+\frac{2\lambda^2}{3}\right)\simeq\varepsilon,\qquad 2\lambda^2\simeq\varepsilon\left(1-\frac\varepsilon3\right).$$

Since $x^2=4\lambda^2Dt$, the parabolic constant is $2D\varepsilon(1-\varepsilon/3)$ to this order. Storage lowers it by the relative amount $\varepsilon/3$. In the example $\varepsilon=1.99\times10^{-4}$, and the reduction is 0.0066%. The diffusion time $x^2/D=0.64$ s is likewise short beside one hour.

**Finite reaction rate.** The full moving-boundary problem was also solved numerically with $h=5k$, from a steady profile at $x_0=0.2D/k$ up to $t=6DN/(k^2C^*)$. Relative to the linear-parabolic law, the thickness was low by 0.77% at $\varepsilon=0.04$ and by 0.39% at $\varepsilon=0.02$. Halving $\varepsilon$ about halves the error, as expected of a first-order correction.

## 6. Layers instead of a continuum

Suppose each layer converts at a rate set by a film thickness frozen during its conversion. If that thickness is $y$, the layer takes $s(A+2y)/B$. Using the thickness before each conversion, and writing $x_n=x_0+ns$,

$$Bt_n^-=s\sum_{m=0}^{n-1}\left[A+2(x_0+ms)\right]=nsA+2nsx_0+n(n-1)s^2.$$

Because $x_n^2-x_0^2=2nsx_0+n^2s^2$, this becomes

$$Bt_n^-=x_n^2-x_0^2+(A-s)(x_n-x_0).$$

Using the thickness after each conversion adds $2s$ to every bracket, hence $2ns^2=2s(x_n-x_0)$ to the sum, and changes $A-s$ to $A+s$. In these two models discreteness shifts $A$ by one layer's oxide thickness and leaves $B$ unchanged. The continuous law lies midway between them.

For six layers, $x_n=6.13$ nm. The continuous law gives 3153 s, and the two frozen rules give 2996 s and 3311 s, a spread of about ±5%. Waiting for a nucleus in each new layer would be a further process, outside this estimate.

## 7. Pressure and temperature

If oxygen dissolves as molecules with $C^*\propto p$, then $B$ and $B/A$ are proportional to pressure and $A$ is independent of it. At fixed temperature and $x_0$, doubling the pressure halves the time to a given thickness.

For temperature, take $D\propto e^{-E_D/k_BT}$ and $k\propto e^{-E_k/k_BT}$, with negligible entry resistance. At fixed pressure the model choice $C^*=p/(k_BT)$ of Section 4 gives $C^*\propto1/T$; a real heat of solution would also enter the apparent activation energy of $B$. With $\beta=1/(k_BT)$

$$\ln B=\text{constant}-\beta E_D-\ln T,\qquad -\frac{d\ln B}{d\beta}=E_D-k_BT,$$

because $d\ln T/d\beta=-k_BT$. The model value $E_D=1.2$ eV therefore appears as 1.14 eV at 673 K.

The length $A\simeq2D/k$ varies as $e^{(E_k-E_D)/k_BT}$. With $E_k=1.6$ eV it shrinks on heating: 17.4 nm at 623 K, 10.0 nm at 673 K and 6.2 nm at 723 K. With time, pressure and $x_0$ held fixed, the final thicknesses are 2.0, 6.7 and 17.1 nm. In this model a hotter film becomes diffusion controlled at a smaller thickness because $E_k>E_D$; the opposite inequality would reverse the trend.

## 8. A charged oxidant can obey the same law

Now let the oxidant carry one elementary charge, and let a fixed potential drop $V$ across the film pull it inward. Define $u=eV/(k_BT)$. For a uniform field and linear drift the steady flux is

$$F=vc-D\frac{dc}{dz},\qquad v=\frac{Du}{x}.$$

Its solution is $c=F/v+Ke^{vz/D}$, with $K$ constant. Since $vx/D=u$, comparing the two ends gives

$$c_i-\frac Fv=e^u\left(c_0-\frac Fv\right),$$

$$c_0=e^{-u}c_i+\frac{x(1-e^{-u})}{uD}F.$$

With $c_0=C^*-F/h$ and $c_i=F/k$,

$$\frac{C^*}{F}=\frac1h+\frac{e^{-u}}k+\frac{x(1-e^{-u})}{uD}.$$

As $u\to0$ the neutral result returns. At fixed $u$ the right side is still linear in $x$, so the law survives with

$$D_u=\frac{uD}{1-e^{-u}},\quad A_u=2D_u\left(\frac1h+\frac{e^{-u}}k\right),\quad B_u=\frac{2D_uC^*}{N}.$$

A good linear-parabolic fit therefore does not show that the oxidant is neutral.

For a model drop of 0.5 V at 673 K, $u=8.62$. With the other inputs held, $B$ grows by a factor 8.6, $A$ falls to 0.016 nm and the one-hour thickness becomes 29 nm. The linear stage nearly disappears because drift piles oxidant up at the interface.

This estimate assumes that charge transfer keeps pace, and it ignores space charge. If no other charge compensates the oxidant, a density near $C^*$ changes the field across the film by about $eC^*x/(\epsilon_0\epsilon_r)$, where $\epsilon_0\epsilon_r$ is the permittivity of the oxide. A uniform field requires this to be small beside $V/x$. For a model value $\epsilon_r=16$ the two are equal at $x\approx14$ nm, and at 29 nm the ratio is about 4.5. Counting the oxidant piled up at the interface, about $43C^*$ at 1 nm, moves the equality to about 12 nm. The 29 nm is therefore a uniform-field value carried beyond its range; uncompensated charge slows the growth, and solving Poisson's equation together with the flux equation at the same drop gives about 24 nm. The estimate also assumes linear drift. For thermally activated jumps, let $g$ be the field energy gained over half a jump, divided by $k_BT$. Forward and backward rates scale as $e^{g}$ and $e^{-g}$, so the net rate scales as $2\sinh g$ instead of $2g$. For a half jump of 0.15 nm and the initial field of 5 MV/cm, $\sinh g/g=1.30$. At fixed $V$ this correction weakens as the film thickens.

## 9. Where the linear-parabolic form fails

Replace the first-order reaction by $F=k\sqrt{C^*c_i}$, which has the same rate at $c_i=C^*$. Neglect entry resistance and put $w=c_i/C^*$ and $\rho=kx/D$. Equating reaction and diffusion gives

$$k\sqrt w=\frac Dx(1-w)\quad\Longrightarrow\quad w+\rho\sqrt w-1=0.$$

The positive root is $\sqrt w=(\sqrt{\rho^2+4}-\rho)/2$. Taking its reciprocal and rationalizing,

$$\frac{C^*}{F}=\frac1{k\sqrt w}=\frac{\rho+\sqrt{\rho^2+4}}{2k}.$$

This is curved in $x$, so no constant $A$ and $B$ reproduce the whole growth. For thick films it tends to $x/D$, and the parabolic limit survives. For thin films it is $1/k+x/(2D)$, with half the late slope; a linear-parabolic fit there would report twice the true $B$. In the example the one-hour thickness is 7.56 nm instead of 6.67 nm. Over that limited range the curvature is hard to see: a linear-parabolic fit follows the thickness to about 0.3% while reporting about 1.5 times the true $B$.

## 10. Beside the real material

Bi₂O₂Se can be thermally oxidized to Bi₂SeO₅, and 160 Torr is close to the oxygen partial pressure in air. The cell sizes above are rough values for these compounds. $V_{ox}$ is that of the bulk oxide; a phase that keeps the layer framework has another volume, and $N$, $s$ and $\gamma$ change with it. The solubility, $D$, $k$ and activation energies are not measured values: they were chosen to give several nanometres in an hour, so the calculated thickness is no prediction for a particular sample.

A real film that is held laterally while its volume grows can be stressed, which breaks the assumption of a constant, stress-free $D$. For a model pressure of 1 GPa and an activation volume of 0.01 nm³, the factor $e^{-P\Delta V/k_BT}$ lowers $D$ to 0.34 of its value. With $k$ held, the thickness falls from 6.7 to 4.7 nm. Among the departures estimated here, charging moves the result most, to 29 nm in the uniform-field estimate of Section 8, which space charge would reduce.

Flake edges may react faster than the basal plane. If the oxidant for lateral attack enters only through the side face and diffuses through oxide with the same $D$ and $N$, even an infinitely fast reaction at an initially bare edge gives an oxide width of $\sqrt{Bt}=10$ nm. Around a square flake 10 µm wide this covers at most 0.4% of the area. Oxidant reaching the lateral front through the thin top film, cracks, or rapid transport between layers would invalidate that bound. The main inputs and results are collected in the numerical output below.

## Numbers as computed

```
temperature: 673 K
oxygen pressure: 160 Torr
oxidation time: 3600 s
starting oxide x0: 1 nm
lateral cell edge (rough): 0.39 nm
layer spacing (rough): 0.61 nm
oxide volume per formula (rough): 0.13 nm^3
O2 per formula: 1.5
bound oxidant N: 11.54 nm^-3
oxide per converted layer s: 0.8547 nm
oxide/consumed thickness: 1.401
diffusivity D (model): 70 nm^2/s
interface rate constant k (model): 14 nm/s
entry coefficient h (model): 1e+07 nm/s
dissolved oxidant C*: 0.002296 nm^-3
C*/N: 0.000199
A: 10 nm
B: 0.02786 nm^2/s
B/A: 0.002786 nm/s
tau: 394.9 s
final oxide thickness: 6.674 nm
diffusion/reaction resistance at end: 1.335
local exponent at end: 0.7142
semiconductor consumed: 4.049 nm
layers consumed: 6.638
outer surface rise: 1.624 nm
at 623 K: A = 17.39 nm, B = 0.005718 nm^2/s, x = 2.009 nm
at 723 K: A = 6.207 nm, B = 0.1085 nm^2/s, x = 17.08 nm
activation energies: D 1.2 eV, k 1.6 eV, B 1.1420 eV
moving boundary, thickness error at C*/N=0.04: -0.7681 %
moving boundary, thickness error at C*/N=0.02: -0.3872 %
storage lowers B in example by: 0.00663 %
diffusion time x^2/D at end: 0.636 s
entry/reaction resistance k/h: 1.4e-06
6 layers: x = 6.128 nm, smooth law 3153 s, bracket 2996 to 3311 s
charged oxidant: potential drop (model): 0.5 V
charged oxidant: u: 8.621
charged oxidant: B factor: 8.623
charged oxidant: A: 0.0157 nm
charged oxidant: final thickness: 29.42 nm
field at x0: 5 MV/cm
half jump length (model): 0.15 nm
nonlinear hopping factor at x0: 1.3
half-order reaction: final thickness: 7.557 nm
half-order: relative curvature of 1/rate: 0.113
stress (model): 1.0 GPa, activation volume 0.01 nm^3
stress: D factor: 0.341
stress: final thickness: 4.737 nm
edge oxide limit sqrt(B t): 10.01 nm
flake width (model): 1e+04 nm
edge-affected area, at most: 0.401 %
```
